# Why unequal bits switch ever more slowly without any bit ageing: a numerical check

```python
# Result under test: bits with fixed but unequal switching rates G have
#   S(t) = <exp(-G t)>            surviving fraction
#   h(t) = -S'/S = mean of G over the survivors
#   dh/dt = -(variance of G over the survivors)
# so the rate per survivor falls by selection, without ageing of any bit.
# Magnetic bits: G = f0 exp(-E/kT), E normal (mean E_mean, deviation E_dev).
# Energies in eV, times in s, temperatures in K, other quantities in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ndtr

eV = const.e
kB = const.k / eV
T_bake = 425.0
E_mean, E_dev = 1.10, 0.08
f0 = 1.0e9
kT = kB * T_bake
delta, s = E_mean / kT, E_dev / kT
G_med = f0 * np.exp(-delta)

# Population on a grid of standardized barriers z
z = np.linspace(-9, 9, 3601)
weight = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi) * (z[1] - z[0])
barrier = E_mean + E_dev * z
rate = f0 * np.exp(-barrier / kT)


def survivor_stats(t, g=rate):
    """Surviving fraction, mean rate, rate variance, mean barrier."""
    alive = weight * np.exp(-g * t)
    S = alive.sum()
    mean = (alive * g).sum() / S
    var = (alive * (g - mean)**2).sum() / S
    return S, mean, var, (alive * barrier).sum() / S


# Independent road to S: ln(f0 T) = E/kT + ln X, X a unit exponential
y = np.linspace(-40, 6, 9201)
y_weight = np.exp(y - np.exp(y)) * (y[1] - y[0])


def S_log(t):
    return (y_weight * ndtr((delta - np.log(f0 * t) + y) / s)).sum()


def hazard_fd(t, d=3e-3):
    return -np.log(S_log(t * np.exp(d)) / S_log(t * np.exp(-d))) / (2*d*t)


def hazard_slope_fd(t, d=3e-3):
    return (hazard_fd(t*np.exp(d)) - hazard_fd(t*np.exp(-d))) / (2*d*t)


print(f"bake temperature {T_bake:.0f} K, kT = {kT:.5f} eV")
print(f"barrier mean {E_mean:.2f} eV, deviation {E_dev:.2f} eV")
print(f"attempt rate f0 = {f0:.1e} 1/s")
print(f"E_mean/kT = {delta:.3f}, s = E_dev/kT = {s:.3f}")
print(f"rate of a bit with the mean barrier = {G_med:.3e} 1/s")

# Two classes of bits, equal numbers at the start
fast, slow, t2 = 1e-3, 1e-5, 3000.0


def S_two(t):
    return 0.5 * np.exp(-fast * t) + 0.5 * np.exp(-slow * t)


fast_share = 0.5 * np.exp(-fast * t2) / S_two(t2)
h_two = fast_share * fast + (1 - fast_share) * slow
h_two_fd = -np.log(S_two(t2 + 1) / S_two(t2 - 1)) / 2
assert abs(h_two / h_two_fd - 1) < 1e-5
print(f"two classes: rates {fast:.0e} and {slow:.0e} 1/s, half each")
print(f"  rate per survivor at 0 s = {(fast + slow)/2:.3e} 1/s")
print(f"  at {t2:.0f} s: fast share of survivors = {fast_share:.4f}")
print(f"  at {t2:.0f} s: rate per survivor = {h_two:.3e} 1/s")

# Initial rate and the weak bits that supply half of it
h_start = G_med * np.exp(s**2 / 2)
assert abs(survivor_stats(0.0)[1] / h_start - 1) < 1e-8
weak_part = quad(lambda x: f0 * np.exp(-(delta + s*x) - x*x/2)
                 / np.sqrt(2*np.pi), -9, -s, epsabs=0, epsrel=1e-10)[0]
assert abs(weak_part / survivor_stats(0.0)[1] - 0.5) < 1e-6
E_cut = E_mean - E_dev**2 / kT
print(f"initial rate per bit h(0) = {h_start:.3e} 1/s")
print(f"half of h(0) comes from bits below {E_cut:.3f} eV")
print(f"  they are {100*ndtr(-s):.2f} % of all bits")

# Rate per survivor and its slope against finite differences
print("t (s) | S | h (1/s) | survivors' mean E (eV) | rate dev/mean")
previous = np.inf
for t in [0.0, 1e1, 1e2, 1e3, 1e4, 1e5, 1e6]:
    S, h, var, E_surv = survivor_stats(t)
    if t > 0:
        assert abs(S / S_log(t) - 1) < 1e-8
        assert abs(h / hazard_fd(t) - 1) < 1e-4
        assert abs(-var / hazard_slope_fd(t) - 1) < 1e-3
    assert h < previous
    previous = h
    print(f"{t:.0e} | {S:.4f} | {h:.3e} | {E_surv:.4f} "
          f"| {np.sqrt(var)/h:.2f}")
fall = h_start / survivor_stats(1e5)[1]
print(f"fall h(0)/h(1e5 s) = {fall:.1f}")

# Simulated bits: every bit keeps its own rate for ever
rng = np.random.default_rng(7)
n_bits = 400000
E_bit = E_mean + E_dev * rng.standard_normal(n_bits)
G_bit = f0 * np.exp(-E_bit / kT)
T_first = rng.exponential(size=n_bits) / G_bit
T_second = rng.exponential(size=n_bits) / G_bit
T_equal = rng.exponential(size=n_bits) / G_med


def counted_rate(times, a, b):
    """Switches in a window per unit of time spent unswitched."""
    n = np.count_nonzero((times >= a) & (times < b))
    return n / (np.clip(times, a, b) - a).sum(), n


print(f"simulated bits: {n_bits}; switches per bit-second at risk")
print("window (s) | unequal barriers (1/s) | equal barriers (1/s)")
edges = [0.0, 1e1, 1e2, 1e3, 1e4, 1e5]
for a, b in zip(edges[:-1], edges[1:]):
    mixed, n_mixed = counted_rate(T_first, a, b)
    equal, n_equal = counted_rate(T_equal, a, b)
    lost = weight * np.exp(-rate * a) * -np.expm1(-rate * (b - a))
    expected = lost.sum() / (lost / rate).sum()
    # five standard errors of the counts
    assert abs(mixed / expected - 1) < 5 / np.sqrt(n_mixed)
    assert abs(equal / G_med - 1) < 5 / np.sqrt(n_equal)
    print(f"{a:.0e} to {b:.0e} | {mixed:.3e} | {equal:.3e}")
for t in [1e2, 1e3, 1e4, 1e5]:
    tags = G_bit[T_first > t]
    error = tags.std() / np.sqrt(tags.size)
    assert abs(tags.mean() - hazard_fd(t)) < 5 * error

# Reset all bits and repeat the run, sorted by the first outcome
t_run = 1e4
S1, S2 = S_log(t_run), S_log(2 * t_run)
kept = T_first > t_run
again = T_second > t_run
predicted = [S1, S2 / S1, (S1 - S2) / (1 - S1)]
counted = [again.mean(), again[kept].mean(), again[~kept].mean()]
print(f"second run of {t_run:.0e} s, surviving fraction:")
for name, p, c in zip(["all bits", "first-run survivors",
                       "first-run switchers"], predicted, counted):
    assert abs(p - c) < 0.005
    print(f"  {name}: formula {p:.4f}, simulated {c:.4f}")
assert predicted[1] > S1 + 0.05 and predicted[2] < S1 - 0.05
# Identical bits that harden permanently: survival from age t to 2t
hardened = np.exp(-quad(lambda t: survivor_stats(t)[1],
                        t_run, 2 * t_run)[0])
assert abs(hardened / (S2 / S1) - 1) < 1e-7
print(f"  identical, permanently hardening bits: {hardened:.4f} in all")

# Extrapolating the initial rate as a single exponential
t_half = np.exp(brentq(lambda x: S_log(np.exp(x)) - 0.5, 0, 16))
print(f"half of the bits switched: true {t_half:.3e} s, "
      f"from h(0) {np.log(2)/h_start:.3e} s")
print(f"S(1e4 s) from h(0) alone = {np.exp(-h_start*1e4):.2e}")

# Neglected effects, single-domain estimates for this device. They are
# rough: nonuniform reversal sets in near 26 nm width, so at 30 nm it
# already lowers the barrier, from 1.10 to about 1.06 eV.
diameter, thickness, pitch = 30e-9, 1.5e-9, 150e-9
M_s, exchange, damping, bias = 1.0e6, 1.0e-11, 0.01, 0.10
volume = np.pi * diameter**2 / 4 * thickness
moment = M_s * volume
E_zero = E_mean / (1 - bias)**2           # barrier without bias field
B_k = 2 * E_zero * eV / moment            # anisotropy field
u = np.linspace(-1, 1, 200001)            # cosine of the moment's angle
energy = E_zero * (1 - u**2 - 2 * bias * u)
assert abs(energy.max() - energy[0] - E_mean) < 1e-8
print(f"layer: width {diameter*1e9:.0f} nm, thickness "
      f"{thickness*1e9:.1f} nm, pitch {pitch*1e9:.0f} nm")
print(f"magnetization {M_s/1e6:.1f} MA/m, exchange "
      f"{exchange*1e12:.0f} pJ/m, damping {damping}")
print(f"zero-field barrier {E_zero:.3f} eV, anisotropy field "
      f"{B_k*1e3:.0f} mT, bias {bias*B_k*1e3:.0f} mT")


def boltzmann(x):
    return np.exp(-E_zero / kT * (1 - x*x - 2*bias*x))


Z_initial = quad(boltzmann, -1, -bias, epsabs=0, limit=200)[0]
Z_final = quad(boltzmann, -bias, 1, epsabs=0, limit=200)[0]
back = Z_initial / Z_final                # detailed balance
back_formula = np.exp(-4*bias*E_zero/kT) * (1 + bias) / (1 - bias)
assert abs(back / back_formula - 1) < 0.02  # next order is kT/E_zero
print(f"return rate / forward rate = {back:.1e}")

# Dipole fields of a square array; the far part is an integral
R = 300
i, j = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
r = np.hypot(i, j)
inside = (r > 0) & (r <= R)
lattice_sum = (r[inside]**-3).sum() + 2 * np.pi / R
B_change = 2 * const.mu_0 * moment * lattice_sum / (4*np.pi*pitch**3)
E_after = E_zero * (1 - bias + B_change / B_k)**2
neighbour = np.exp(-(E_after - E_mean) / kT)
print(f"all neighbours switched: field change {B_change*1e3:.2f} mT, "
      f"rate x {neighbour:.3f}")
oven = np.exp(E_mean / kT - E_mean / (kB * (T_bake + 1)))
print(f"oven 1 K hotter: rate x {oven:.3f}")
rate_var = rate * (barrier / E_mean)**1.5
fall_var = survivor_stats(0, rate_var)[1] / survivor_stats(1e5, rate_var)[1]
print(f"prefactor growing as E^1.5: h(0)/h(1e5 s) = {fall_var:.1f}")
gyro = const.physical_constants["electron gyromag. ratio"][0]
print(f"precession decay time without bias = {1e9/(damping*gyro*B_k):.2f} ns")
T_tunnel = const.hbar * gyro * B_k / (2 * np.pi * const.k)
print(f"tunnelling (if off-axis terms allow it) below roughly {T_tunnel:.2f} K")
d_wall = 16 / np.pi * np.sqrt(exchange * volume / (E_zero * eV))
print(f"straight-wall and uniform barriers cross at {d_wall*1e9:.0f} nm width")
assert 1 / neighbour < fall / 5 and oven < fall / 5 and fall_var > 5
assert back < 1e-3 and T_tunnel < T_bake / 100 and d_wall > diameter
print("done: every assertion held")
```

Printed output:

```
bake temperature 425 K, kT = 0.03662 eV
barrier mean 1.10 eV, deviation 0.08 eV
attempt rate f0 = 1.0e+09 1/s
E_mean/kT = 30.035, s = E_dev/kT = 2.184
rate of a bit with the mean barrier = 9.034e-05 1/s
two classes: rates 1e-03 and 1e-05 1/s, half each
  rate per survivor at 0 s = 5.050e-04 1/s
  at 3000 s: fast share of survivors = 0.0488
  at 3000 s: rate per survivor = 5.831e-05 1/s
initial rate per bit h(0) = 9.817e-04 1/s
half of h(0) comes from bits below 0.925 eV
  they are 1.45 % of all bits
t (s) | S | h (1/s) | survivors' mean E (eV) | rate dev/mean
0e+00 | 1.0000 | 9.817e-04 | 1.1000 | 10.82
1e+01 | 0.9918 | 7.428e-04 | 1.1013 | 4.59
1e+02 | 0.9455 | 4.222e-04 | 1.1074 | 2.85
1e+03 | 0.7704 | 1.520e-04 | 1.1266 | 1.88
1e+04 | 0.4329 | 3.658e-05 | 1.1639 | 1.37
1e+05 | 0.1336 | 6.673e-06 | 1.2166 | 1.08
1e+06 | 0.0192 | 1.026e-06 | 1.2793 | 0.90
fall h(0)/h(1e5 s) = 147.1
simulated bits: 400000; switches per bit-second at risk
window (s) | unequal barriers (1/s) | equal barriers (1/s)
0e+00 to 1e+01 | 8.036e-04 | 9.555e-05
1e+01 to 1e+02 | 5.257e-04 | 9.029e-05
1e+02 to 1e+03 | 2.312e-04 | 8.968e-05
1e+03 to 1e+04 | 6.843e-05 | 9.064e-05
1e+04 to 1e+05 | 1.531e-05 | 9.029e-05
second run of 1e+04 s, surviving fraction:
  all bits: formula 0.4329, simulated 0.4326
  first-run survivors: formula 0.7544, simulated 0.7552
  first-run switchers: formula 0.1875, simulated 0.1863
  identical, permanently hardening bits: 0.7544 in all
half of the bits switched: true 6.561e+03 s, from h(0) 7.061e+02 s
S(1e4 s) from h(0) alone = 5.45e-05
layer: width 30 nm, thickness 1.5 nm, pitch 150 nm
magnetization 1.0 MA/m, exchange 10 pJ/m, damping 0.01
zero-field barrier 1.358 eV, anisotropy field 410 mT, bias 41 mT
return rate / forward rate = 4.4e-07
all neighbours switched: field change 0.57 mT, rate x 0.912
oven 1 K hotter: rate x 1.073
prefactor growing as E^1.5: h(0)/h(1e5 s) = 106.8
precession decay time without bias = 1.38 ns
tunnelling (if off-axis terms allow it) below roughly 0.09 K
straight-wall and uniform barriers cross at 36 nm width
done: every assertion held
```
